\section*{Ion energy of maximum compressive stress in a film grown under ion bombardment}

An amorphous silicon carbide film grows in a plasma on a biased substrate. Each arriving ion creates defects that expand the film, and it also releases heat that lets earlier defects relax. This guide derives the ion energy $E_*$ at which the compressive stress is largest. At each \textbf{Predict} mark, cover the lines below it and work out the next step before reading on.

\subsection*{1. Premises and conventions}

Tensile stress is positive, so a compressive film has $\sigma<0$, and $S=-\sigma$ denotes the compressive stress. The model rests on these premises.

\begin{enumerate}
\item The film retains $R$ atoms per unit area and time, and $J$ ions per unit area and time strike it. All ions have the same energy $E$. Atoms of the ions that stay in the film are counted in $R$.
\item One ion creates on average $A E^{1/2}$ defects, with $A$ independent of $E$, $R$ and $J$.
\item Defects are created and relaxed in a surface layer that holds a fixed number $M$ of atoms per unit area. A fraction $f\ll 1$ of its sites is defective, and the defects are spread evenly over the layer. Newly deposited atoms bring no defects, and material below the layer keeps its defects.
\item The full energy $E$ of an ion becomes heat at one point. This heat spreads by diffusion, with constant diffusivity $D$, as in an infinite uniform solid with $n$ atoms per unit volume and heat capacity $3nk_{\mathrm B}$ per unit volume. Heat pulses of different ions do not overlap.
\item An atom at temperature $T$ rearranges at the rate $\nu\exp[-E_0/(k_{\mathrm B}T)]$, where $E_0$ is the activation energy. For $T$ the model takes the temperature rise caused by the pulse.
\item All rearrangements lie in the surface layer. Each one meets a defect with probability $f$, and then it removes that defect.
\item The film is elastically isotropic, with Young's modulus $Y$ and Poisson's ratio $\nu_{\mathrm P}$. It is bonded to a rigid substrate and its top surface is free. A defect fraction $f$ would give the unbonded film the linear expansion $\lambda f$ with $\lambda>0$. The quantities $Y$, $\nu_{\mathrm P}$ and $\lambda$ do not depend on $E$.
\end{enumerate}

The square root for defect creation is a premise. The power of $E$ for relaxation will be derived from premises 4 and 5.

\subsection*{2. How many rearrangements does one ion cause?}

For heat $E$ released at the origin at $t=0$, the diffusion equation has the solution
\begin{equation}
T(r,t)=\frac{E}{3nk_{\mathrm B}\,(4\pi Dt)^{3/2}}\,
\exp\!\left(-\frac{r^2}{4Dt}\right).
\label{eq:T}
\end{equation}
The Gaussian divided by $(4\pi Dt)^{3/2}$ integrates to 1 over all space, so the heat content $3nk_{\mathrm B}\int T\,d^3r$ equals $E$ at every $t>0$.

The number $N(E)$ of rearrangements per ion is the rate per atom, multiplied by the atomic density and integrated over space and time:
\begin{equation}
N(E)=n\nu\int_0^\infty\! dt\int_0^\infty\! 4\pi r^2\,dr\;
\exp\!\left[-\frac{E_0}{k_{\mathrm B}T(r,t)}\right].
\label{eq:N}
\end{equation}
Inserting (\ref{eq:T}) turns the exponent into
\begin{equation}
-\frac{E_0}{k_{\mathrm B}T}=-b\,t^{3/2}\,e^{r^2/(4Dt)},
\qquad
b=\frac{3nE_0}{E}\,(4\pi D)^{3/2}.
\label{eq:b}
\end{equation}

\textbf{Predict.} Which change of variable removes the time from the inner exponential?

The width of the heated region grows as $\sqrt{4Dt}$, so measure the radius in that width: $r=s\sqrt{4Dt}$. Then $r^2dr=(4Dt)^{3/2}s^2ds$. The integrand is nonnegative, so Tonelli's theorem allows the time integral to be done first:
\begin{equation}
N=4\pi n\nu(4D)^{3/2}\int_0^\infty\! s^2ds\int_0^\infty\! t^{3/2}
\exp\!\left(-b\,e^{s^2}t^{3/2}\right)dt .
\label{eq:Ns}
\end{equation}

For the time integral write $\beta=b\,e^{s^2}$ and substitute $u=\beta t^{3/2}$. This gives $t=(u/\beta)^{2/3}$ and $dt=\frac23\beta^{-2/3}u^{-1/3}du$, while $t^{3/2}=u/\beta$. Therefore
\begin{equation}
\int_0^\infty t^{3/2}e^{-\beta t^{3/2}}dt
=\frac23\,\beta^{-5/3}\int_0^\infty u^{2/3}e^{-u}du
=\frac23\,\Gamma\!\left(\frac53\right)\beta^{-5/3}.
\label{eq:time}
\end{equation}

\textbf{Predict.} The energy enters through $b\propto 1/E$. What power of $E$ must $N$ have?

Since $\beta^{-5/3}=b^{-5/3}e^{-5s^2/3}$, the energy appears as $b^{-5/3}\propto E^{5/3}$. The remaining integral over $s$ is a pure number:
\begin{equation}
\int_0^\infty s^2e^{-5s^2/3}ds=\frac{\sqrt\pi}{4}\left(\frac35\right)^{3/2}.
\label{eq:space}
\end{equation}
Next collect the factors. The prefactor in (\ref{eq:Ns}) times $\sqrt\pi/4$ is $n\nu(4\pi D)^{3/2}$. The factor $b^{-5/3}$ contributes $(4\pi D)^{-5/2}$ and $[E/(3nE_0)]^{5/3}$. The powers of $4\pi D$ combine to $(4\pi D)^{-1}$ and those of $n$ to $n^{-2/3}$, so
\begin{equation}
N(E)=K\left(\frac{E}{E_0}\right)^{5/3},\qquad
K=\frac23\,\Gamma\!\left(\frac53\right)\left(\frac35\right)^{3/2}
\frac{3^{-5/3}\,\nu}{4\pi D\,n^{2/3}} .
\label{eq:K}
\end{equation}
The number $K$ is dimensionless, because $\nu$ is a rate and $Dn^{2/3}$ is one too. With
\begin{equation}
k=K\,E_0^{-5/3}
\label{eq:k}
\end{equation}
the result reads $N=kE^{5/3}$.

The exponent can be read from the geometry of the pulse. Let a region stay hot enough for rearrangement until its temperature has fallen to a fixed value. By (\ref{eq:T}) its final volume scales as $E$, and the time to reach that volume by diffusion scales as $E^{2/3}$. The product of volume and time scales as $E^{5/3}$.

\subsection*{3. Defect balance in the growing surface}

\textbf{Predict.} The layer holds $Mf$ defects per unit area. Which three processes change this number?

\begin{itemize}
\item Creation adds $JAE^{1/2}$ defects per unit area and time, by premise 2.
\item Relaxation removes $JkE^{5/3}f$, because each of the $J$ ions causes $kE^{5/3}$ rearrangements and a fraction $f$ of them meets a defect.
\item Burial removes $Rf$. The layer keeps $M$ atoms per unit area, so for $R$ new atoms at the top, $R$ atoms leave at the bottom and carry the fraction $f$ of defects with them.
\end{itemize}

The balance is
\begin{equation}
M\frac{df}{dt}=JAE^{1/2}-\left(R+JkE^{5/3}\right)f .
\label{eq:balance}
\end{equation}
This linear equation has the solution
\begin{equation}
f(t)=f_{\mathrm s}+\left[f(0)-f_{\mathrm s}\right]e^{-t/\tau},
\qquad \tau=\frac{M}{R+JkE^{5/3}} ,
\label{eq:transient}
\end{equation}
so $f$ approaches a steady value from any starting value. Setting the right side of (\ref{eq:balance}) to zero and dividing by $J$ gives
\begin{equation}
f_{\mathrm s}=\frac{A\,E^{1/2}}{R/J+kE^{5/3}} .
\label{eq:fs}
\end{equation}
Material that leaves the layer in the steady state keeps this fraction, so $f_{\mathrm s}$ is the defect fraction of the film. The layer content $M$ has dropped out: it sets the time $\tau$ and leaves the steady state unchanged.

\subsection*{4. From defects to stress}

The rigid substrate holds the in-plane strain of the film at zero. This strain is the sum of the free expansion $\lambda f_{\mathrm s}$ and the elastic strain. The two in-plane stresses are equal, $\sigma_x=\sigma_y=\sigma$, and the normal stress vanishes at the free surface and throughout the uniform film. Hooke's law then gives the elastic strain $(\sigma-\nu_{\mathrm P}\sigma)/Y$.

\textbf{Predict.} What sign must $\sigma$ have if the two strains cancel?

From
\begin{equation}
\lambda f_{\mathrm s}+\frac{1-\nu_{\mathrm P}}{Y}\,\sigma=0
\label{eq:strain}
\end{equation}
the stress is negative, that is, compressive. With (\ref{eq:fs}) its magnitude is
\begin{equation}
S(E)=\frac{Y\lambda A}{1-\nu_{\mathrm P}}\;
\frac{E^{1/2}}{R/J+kE^{5/3}} .
\label{eq:S}
\end{equation}
The first factor does not depend on $E$, so the second one fixes the position of the maximum.

\subsection*{5. The maximum}

Of all defects removed from the layer in the steady state, a share
\begin{equation}
\varphi(E)=\frac{kE^{5/3}}{R/J+kE^{5/3}}
\label{eq:phi}
\end{equation}
is removed by relaxation, and the share $1-\varphi$ is buried. This share simplifies the search for the maximum. The logarithm of (\ref{eq:S}) is a constant plus $\frac12\ln E-\ln(R/J+kE^{5/3})$, and its derivative with respect to $\ln E$ is
\begin{equation}
\frac{d\ln S}{d\ln E}=\frac12-\frac53\,\varphi(E).
\label{eq:slope}
\end{equation}

\textbf{Predict.} What share of the defects is removed by relaxation at the maximum, and can there be a second maximum?

The slope vanishes at $\varphi=3/10$. Dividing numerator and denominator of (\ref{eq:phi}) by $kE^{5/3}$ shows that $\varphi$ rises steadily from 0 to 1 as $E$ runs from 0 to infinity. It therefore takes the value $3/10$ once. The slope (\ref{eq:slope}) is positive below that energy and negative above it, so $S$ has a single maximum, and this maximum is global.

The ratio of the two shares gives the energy. At the maximum,
\begin{equation}
\frac{\varphi}{1-\varphi}=\frac{kE_*^{5/3}}{R/J}=\frac{3/10}{7/10}=\frac37 ,
\label{eq:ratio}
\end{equation}
and solving for $E_*$ yields
\begin{equation}
E_*=\left(\frac{3R}{7kJ}\right)^{3/5}
=E_0\left(\frac{3R}{7KJ}\right)^{3/5}.
\label{eq:result}
\end{equation}

Direct differentiation of (\ref{eq:S}) confirms this:
\begin{equation}
\frac{d}{dE}\,\frac{E^{1/2}}{R/J+kE^{5/3}}
=\frac{R/J-\frac73\,kE^{5/3}}{2E^{1/2}\left(R/J+kE^{5/3}\right)^2} ,
\label{eq:direct}
\end{equation}
whose numerator vanishes at $kE^{5/3}=3R/(7J)$.

\subsection*{6. Height and shape of the peak}

At $E_*$ the denominator of (\ref{eq:S}) equals $(1+\frac37)R/J=10R/(7J)$. The largest stress is therefore
\begin{equation}
S_*=\frac{Y\lambda A}{1-\nu_{\mathrm P}}\;\frac{7J}{10R}\,E_*^{1/2}.
\label{eq:Smax}
\end{equation}

\textbf{Predict.} The ion flux $J$ is doubled while $R$ and $k$ stay fixed. In which directions do $E_*$ and $S_*$ move?

By (\ref{eq:result}), $E_*\propto J^{-3/5}$, so the peak moves to lower energy, by the factor 0.660. In (\ref{eq:Smax}) the explicit factor $J$ combines with $E_*^{1/2}\propto J^{-3/10}$ to give $S_*\propto J^{7/10}$, so the peak becomes higher, by the factor 1.62.

With $x=E/E_*$ the parameters drop out of the shape. Since $kE^{5/3}=\frac37(R/J)x^{5/3}$, dividing (\ref{eq:S}) by (\ref{eq:Smax}) gives
\begin{equation}
\frac{S}{S_*}=\frac{10\,x^{1/2}}{7+3x^{5/3}} .
\label{eq:shape}
\end{equation}
For $x\to0$ this approaches $\frac{10}{7}x^{1/2}$: burial removes the defects, and the stress follows their creation. For $x\to\infty$ it approaches $\frac{10}{3}x^{-7/6}$: relaxation removes them, and the exponent is $\frac12-\frac53$.

\subsection*{7. Numerical illustration: amorphous silicon carbide with substrate bias}

Consider a model amorphous silicon carbide film that grows at 0.3 nm/s under a current density of 1.2 A/m$^2$ of singly charged ions. The material parameters are assumed: atomic density $n=$ 80 nm$^{-3}$, thermal diffusivity $D=$ 0.5 nm$^2$/ps, attempt rate $\nu=$ 10 ps$^{-1}$ and activation energy $E_0=$ 3 eV. The results below are therefore those of the model film.

\textbf{Fluxes.} The retained atom flux is density times growth rate, $R=$ 24 nm$^{-2}$s$^{-1}$. The ion flux is current density divided by the elementary charge, $J=$ 7.49 nm$^{-2}$s$^{-1}$. Their ratio is $R/J=$ 3.20.

\textbf{Relaxation.} Equation (\ref{eq:K}) gives $K=$ 0.00384.

\textbf{Predict.} Which ion energy follows from (\ref{eq:result})?

The stress is largest at
\begin{equation}
E_*=E_0\left(\frac{3R}{7KJ}\right)^{3/5}= 102\ \mathrm{eV}.
\label{eq:number}
\end{equation}

\textbf{Bias.} Let the ions start from rest at the plasma potential $V_{\mathrm p}$ and cross a steady, collisionless sheath to the film surface at potential $V_{\mathrm s}$. Their energy is then $E=e(V_{\mathrm p}-V_{\mathrm s})$. For an assumed plasma potential of 15 V above ground, the peak is reached when the film surface lies 87.1 V below ground.

\textbf{Dilution.} For an assumed creation yield $AE^{1/2}$ of 0.1 defects per ion at 100 eV, equation (\ref{eq:fs}), whose denominator at the peak is $10R/(7J)$, gives a defect fraction of 2.2 percent at the peak, in keeping with the premise $f\ll1$.

\textbf{Either side of the peak.} By (\ref{eq:shape}), the stress is 0.890 of its largest value at half the energy, 51.0 eV, and 0.856 of it at twice the energy, 204 eV.